Scaling the kinetic energy in a local empirical pseudopotential

**Result.** Let T = p²/2m be the kinetic energy with the free electron mass m, V a local potential that does not depend on energy, and β a positive constant. Then

βT + V = β (T + V/β).

Both sides have the same eigenfunctions. Every energy on the left is β times the corresponding energy of the plain problem, which has ordinary kinetic energy and potential V/β:

Eₙ(k; β, V) = β Eₙ(k; 1, V/β).

The crystal and its lattice constant are the same on both sides. V must be the whole potential: a nonlocal or spin-orbit term has to be divided by β as well.

This helps in fitting because β and the potential act differently on gaps and masses. Below, m* is a mass in units of m, and E_g is a gap.

**1. Two waves at a zone boundary**

Take one dimension, a reciprocal lattice vector G, and a weak potential with Fourier component V_G. Measure k from the zone boundary, and keep the two waves with wave numbers k + G/2 and k − G/2. With c = ħ²/2m their kinetic energies are

βc(k ± G/2)² = βc(k² + G²/4) ± βcGk.

The mean of the two is βc(k² + G²/4), half their difference is βcGk, and V_G couples them. The eigenvalues of this 2 × 2 matrix are therefore

E± = βc(k² + G²/4) ± √[(βcGk)² + |V_G|²].

At k = 0 they differ by E_g = 2|V_G|, with no β in it. For small k the root is

√[(βcGk)² + |V_G|²] ≈ |V_G| + β²c²G²k²/(2|V_G|).

A band edge of mass m* has the form E = E₀ + ck²/m*. Dividing the coefficient of k² by c gives

1/m*± = β ± β²cG²/(2|V_G|).

Let T₀ = c(G/2)² be the free-electron energy at the boundary, so that cG² = 4T₀. With 2|V_G| = E_g,

1/m*± = β ± 4β²T₀/E_g.

The lower sign gives a negative curvature, that of a hole, as long as E_g < 4βT₀, which holds for the weak potential assumed. In this model β changes both masses and leaves the gap alone.

*Limits.* If V_G → 0 at fixed k ≠ 0, the root becomes βcG|k| and the two free parabolas βc(k ± G/2)² return, with mass 1/β. If instead k → 0 first and the gap is small, the second term dominates and the upper mass is nearly E_g/(4β²T₀): proportional to the gap and to β⁻².

*Test with many waves.* Keeping 29 waves and V_G = 0.01 T₀, so that E_g = 0.02 T₀, the formula for β = 0.9 gives

1/m* = 0.9 + 4 × 0.81/0.02 = 162.90.

The many-wave bands give 162.89. For β = 1.1 the values are 243.10 and 243.07. The gap is 0.0200 T₀ in each case.

**2. Any local potential**

Suppose ψ satisfies (βT + V)ψ = Eψ. Since β is a nonzero constant, divide by it:

(T + V/β)ψ = (E/β)ψ.

So ψ is also an eigenfunction of the plain problem, with energy Ẽ = E/β. Multiplying by β reverses the step, so no state is gained or lost. The Bloch condition does not involve β, so k is unchanged; and because β is positive, the order of the bands is unchanged. I write u = V/β for the reduced potential and put a tilde on quantities of the plain problem. A constant added to V is divided by β like the rest of it.

*Test on a solvable case.* For a cosine potential in dimensionless form,

−βψ″ + 2V cos(2x) ψ = Eψ.

Division by β gives the Mathieu equation

ψ″ + [a − 2q cos(2x)]ψ = 0, with a = E/β and q = V/β.

Hence E = β a(V/β), where a(q) is a Mathieu characteristic value. For β = 0.8, 1.0 and 1.3, each with V = 0.5 and 2.0, the three lowest levels of period π were found by diagonalizing the first equation. They agree with this expression to 3 × 10⁻¹³.

**3. Where the simple rule stops**

Add a nonlocal operator W:

βT + V + W = β(T + V/β + W/β).

If W is left undivided inside the bracket, it acts with strength βW. To see the size of this, take β = 1.3 and V = 2 in the cosine problem. Let W be 0.7 times the projector on a normalized state whose amplitudes on the waves e^(2inx) are proportional to e^(−n²/4). The lowest energy is −1.2121. Leaving W undivided raises it by 0.0163, an error of 1.3 % of its magnitude. The sign is as expected: W is repulsive and has been made too strong. Spin-orbit coupling needs the same division.

The same algebra shows what β can stand for. Suppose an omitted nonlocal term depended on momentum as W = w₀ + w₂p². Then

T + W = (1 + 2m w₂)T + w₀,

which is a kinetic energy with β = 1 + 2m w₂, plus a constant. A real nonlocal pseudopotential is not of this form, since it also depends on position and angular momentum. β is thus a crude substitute for it, and not a change in the electron's mass.

**4. Gaps and masses under scaling**

At fixed u, differences of energies scale as energies do, and so do second derivatives with respect to k:

E_g = βẼ_g and 1/m* = β/m̃*.

Multiplying the gap by the mass removes β:

m*E_g = (m̃*/β)(βẼ_g) = m̃*Ẽ_g.

Ratios of gaps are free of β too. These combinations depend on u alone. If no admissible u gives the required ratio of two gaps, β cannot repair it.

To see what sets the mass, write the wave function as e^(ik·r) times a periodic function. This replaces p by p + ħk, and the Hamiltonian for the periodic part is

H(k) = H(0) + βħ k·p/m + βħ²k²/2m.

Take a nondegenerate band c with an extremum at k = 0, where the first-order term vanishes. Let p_nc be the matrix element of the component of p along k. Second-order perturbation theory gives

E_c(k) = E_c + βħ²k²/2m + (βħk/m)² Σ |p_nc|²/(E_c − E_n),

with the sum over n ≠ c. Equating the k² terms to ħ²k²/(2m m*) and multiplying by 2m/(ħ²k²),

1/m* = β + (2β²/m) Σ |p_nc|²/(E_c − E_n).

One factor β in the second term comes from each velocity matrix element. Indeed a local V commutes with r, so the velocity is

v = (i/ħ)[H, r] = βp/m.

Optical matrix elements in the β model must use this velocity, not p/m. The scaling rule is respected: E_c − E_n = β(Ẽ_c − Ẽ_n), so one β cancels in the sum and 1/m* = β/m̃* follows.

Suppose that the gap is direct and that the states at the valence top dominate the sum, as they do for the crystal of section 6. Define E_P = (2/m) Σ |p_nc|² over those states, and drop the remote bands:

1/m* ≈ β + β²E_P/E_g.

This has the form of the two-wave result, with E_P in place of 4T₀. *Limits:* for E_g much larger than βE_P the mass tends to 1/β, within this truncated formula. For a small gap it tends to E_g/(β²E_P).

**5. The fit separates into two steps**

With β = 1 and one adjustable form factor, gap and mass move together along a single curve, m̃* ≈ Ẽ_g/(Ẽ_g + E_P). Fixing the gap fixes the mass. With β added there are two parameters for two targets:

1. Adjust u until m̃*Ẽ_g equals the target product m*E_g.
2. Set β = E_g/Ẽ_g. The gap is then right, and since the product is right, so is the mass.
3. Use the potential V = βu.

The first step has exactly one solution if the product always rises, or always falls, with the adjustable form factor and the target lies within the range it covers. If E_P is nearly constant, the product is x²/(x + E_P) with x = Ẽ_g. Its derivative is x(x + 2E_P)/(x + E_P)², which is positive, so the product rises with the gap.

Another form factor can replace β as the second parameter only if it changes the mass enough at fixed gap. In the crystal of section 6 no single component that was tried does so. With β = 1 and the gap at Γ held at 1.4 eV by u₈, setting any one of the antisymmetric components to zero still leaves the mass at 0.068 or more, above the target of 0.067. Removing the one at |G|² = 3 or 4 (in the units of section 6) also puts the L and X levels below the conduction edge at Γ, which is wrong for GaAs. Values of the symmetric component between −2.5 and −3.8 eV at |G|² = 3, or between 0 and 1.6 eV at 11, gave masses of about 0.073 or more. A further advantage of β is that its effect on every energy and mass at fixed u is known beforehand.

**6. A crystal in the GaAs regime**

The model is spinless zincblende with lattice constant a = 0.57 nm. Put the origin midway between the two atoms, which lie at ±τ with τ = (a/8)(1, 1, 1). The potential component at reciprocal vector G is

V(G) = V_S cos(G·τ) + i V_A sin(G·τ).

V_S and V_A depend on |G|² in units of (2π/a)². The reduced values are rounded ones of the size usual for GaAs. The pairs (symmetric, antisymmetric), in eV, are (−3.1, 1.0) at 3, (0, 0.7) at 4, (u₈, 0) at 8 and (0.8, 0.1) at 11; the rest are zero. The adjustable one is u₈. The targets are a direct gap of 1.4 eV and an electron mass of 0.067, both rough.

*Plain fit.* With β = 1, u₈ = 0.104 eV gives the gap of 1.400 eV. The mass is then 0.0734, about 10 % above its target.

*Fit with β.* The target product is 0.067 × 1.4 = 0.0938 eV. It is reached at u₈ = 0.084 eV, where Ẽ_g = 1.3348 eV and m̃* = 0.07027. Then

β = 1.4/1.3348 = 1.049,

m* = 0.07027/1.049 = 0.0670.

All form factors are multiplied by β; the largest goes from −3.10 to −3.25 eV. The curvature of the resulting bands, taken by finite differences, gives 0.0670 along both [100] and [111].

Going from 169 to 459 plane waves moves the levels quoted here by less than 0.001 eV and the mass by less than 0.00001.

*Reading the inverse mass.* Its parts are 1.049 from β, 13.931 from the valence top and −0.054 from the remaining bands, in total 14.925. The valence part dominates, as assumed in section 4. Using p/m instead of βp/m in the velocity matrix elements would remove the factor β² from the last two parts. Then 1/m* = 1.049 + (13.931 − 0.054)/1.049² = 13.66 and the mass is 0.0732, an error of 9 % relative to the correct 0.0670.

*Mass against β at fixed gap.* Here u₈ is retuned for each β, the other reduced form factors stay fixed, and the gap is held at 1.4 eV. The mass falls from 0.0809 at β = 0.95 to 0.0734 at 1.00, 0.0669 at 1.05 and 0.0612 at 1.10. The mean logarithmic slope is −1.91. For comparison, differentiate 1/m* ≈ β + β²E_P/E_g at constant E_P and E_g:

d ln m*/d ln β = −m*(β + 2β²E_P/E_g) = −(2 − βm*).

Near the fit this is −(2 − 1.049 × 0.067) = −1.93. The small remainder reflects what was held constant or dropped: the momentum matrix elements and the remote bands. The slope also gives a quick estimate of β from the plain fit, (0.0734/0.067)^(1/1.91) ≈ 1.05.

*Why the potential must be retuned.* Raising β to 1.049 with the plain-fit potential unchanged lowers the gap from 1.400 to 1.295 eV. By the Hellmann–Feynman theorem dE/dβ = ⟨T⟩, so the gap changes at the rate ⟨T⟩_c − ⟨T⟩_v, the difference between the conduction and valence edges. Its average over this interval is

(1.2945 − 1.4000)/0.0489 ≈ −2.2 eV.

The valence-top state has the larger kinetic energy here. In the two-wave model both edge states have ⟨T⟩ = T₀, which is why its gap did not move.

*What else moves.* From the plain fit to the β fit, at the same direct gap, the lowest conduction level at L rises from 1.72 to 1.77 eV above the valence top, and that at X from 1.89 to 1.98 eV. The valence width grows from 12.0 to 12.6 eV. This is close to 12.025 × 1.049 = 12.61 eV: the reduced potential has hardly changed, so the width is mainly multiplied by β. A fit that must also reproduce these levels needs further form factors to be adjusted.

**7. The model beside real GaAs**

The gap suits GaAs near room temperature, and the mass and lattice constant are typical rough values. In GaAs the L and X minima lie roughly 0.3 and 0.5 eV above the one at Γ. The β fit puts these levels 0.37 and 0.58 eV above it, the plain fit 0.32 and 0.49 eV, so the better mass is bought with somewhat worse side valleys. These are levels at the points L and X themselves; in both fits the minimum of the X valley lies slightly inside the zone, about 0.02 eV lower.

The model leaves out spin-orbit coupling. It splits the valence top by Δ, roughly 0.3 eV. Two thirds of the coupling to the conduction edge then stays at distance E_g, and one third moves to E_g + Δ. With the gap held at 1.4 eV, the valence part of 1/m* is multiplied by

2/3 + (1/3) × 1.4/1.7 = 0.941.

The mass rises to 0.0709, and restoring 0.067 would take β ≈ 1.08. This is an estimate, not a spin-orbit band calculation, but it shows that β − 1 depends strongly on what the model omits. A β fitted without spin-orbit coupling should not be carried over to a model that has it.

The input data matter at a similar level. With a = 0.56 nm, β becomes 1.027. Most of that change follows from E_P, which scales as 1/a² if the momenta keep their values in units of 2π/a. Keeping β²E_P fixed then makes β proportional to a, a change of 1.8 % against the 2.1 % found. A gap larger by 0.1 eV, roughly the difference between low and room temperature, gives a mass of 0.0713 at the same β when u₈ is retuned. Gap and mass targets should therefore refer to the same temperature. The rough targets used here do not strictly do so: 0.067 is the usual low-temperature mass, and the room-temperature mass is a few per cent smaller. The fitted β illustrates the method and is not a recommended value for GaAs.

Finally, m* describes the bottom of the band. At an electron density of 10¹⁸ cm⁻³ the zero-temperature Fermi wave number is 0.309 nm⁻¹. The parabola puts the Fermi energy at 54.4 meV and the computed band, along [100], at 52.5 meV, 3.5 % lower. Both are about twice the thermal energy of 25.9 meV at 300 K, so such a layer is moderately degenerate. The mass ħk/v at this Fermi wave number, with v the band velocity, is 0.072 to 0.073 depending on direction, 7 to 9 % heavier than the one fitted. A mass measured there should be compared with the band at that filling. More digits of most of these values are in the numerical output. Its mass for the bare velocity p/m, 0.07345, also replaces the leading term β by 1, and so differs slightly from the 0.0732 of section 6.

Calculated quantities

```
Mathieu check, largest error: 3.0e-13 (model units)
1D energy with nonlocal term: -1.2121 (model units)
error if that term is not divided: 0.0163 (model units)
two-wave test, V = 0.01 T0: beta, gap/T0, 1/m* many-wave, formula
  0.90  0.02000  162.89  162.90
  1.00  0.02000  200.98  201.00
  1.10  0.02000  243.07  243.10
lattice constant: 0.57 nm
kinetic unit: 4.6295 eV
reduced form factors u: |G|^2, symmetric, antisymmetric (eV)
   3  -3.1000  1.0000
   4  0.0000  0.7000
   8  0.0839  0.0000
  11  0.8000  0.1000
targets: gap 1.40 eV, mass 0.067 m
plain fit: u8 = 0.1042 eV, gap = 1.4000 eV
plain fit: mass = 0.07338 m
reduced problem: gap = 1.3348 eV, mass = 0.07027 m
reduced problem: mass*gap = 0.09380 m eV
fitted beta = 1.0489 (no unit)
actual form factors V = beta*u: |G|^2, sym., antisym. (eV)
   3  -3.2515  1.0489
   4  0.0000  0.7342
   8  0.0880  0.0000
  11  0.8391  0.1049
beta fit: gap = 1.4000 eV, mass = 0.06700 m
mass from bands, [100], [111]: 0.06701, 0.06702 m
1/m* parts: beta 1.049, valence 13.931, remote -0.054, sum 14.925 (1/m)
mass if bare p/m is wrongly used: 0.07345 m
gap, beta changed but plain V kept: 1.2945 eV
fixed gap: beta, u8 (eV), mass (m)
  0.95  0.1270  0.08091
  1.00  0.1042  0.07338
  1.05  0.0835  0.06686
  1.10  0.0646  0.06117
mean exponent d ln(mass)/d ln(beta): -1.907
levels (eV): Gamma gap, L, X above valence top, valence width
  plain fit: 1.400  1.719  1.891  12.025
  beta fit:  1.400  1.771  1.978  12.637
basis: 169 waves, check with 459 waves
  level shifts (eV): -0.00006  -0.00027  -0.00005  -0.00057
  mass shift: -0.000007 m
spin-orbit 0.3 eV: mass becomes 0.07089 m (estimate)
beta refitted for spin-orbit: 1.0803 (estimate)
gap larger by 0.1 eV, same beta: mass 0.07132 m
beta for lattice constant 0.56 nm: 1.0270
1e18 cm^-3: Fermi wave number 0.3094 nm^-1
  parabola 0.05442 eV, band 0.05250 eV
thermal energy at 300 K: 0.02585 eV
```
